# Electron concentration and reduction crossover in an acceptor-doped oxide

## Problem

An oxide contains a fixed concentration $A$ of acceptors, each carrying one negative charge relative to the perfect lattice. Its oxygen vacancies are doubly positive, with concentration $V$. The crystal is in equilibrium with oxygen gas, and $p$ denotes the oxygen pressure divided by 1 bar. The concentrations of electrons and holes are $n$ and $h$.

The electrons and holes are localized on lattice sites. Use the following round model parameters, which do not describe a particular material:

- temperature $T=1200$ K, so that $kT=0.10341$ eV;
- oxygen site density $N_O=5\times10^{22}\ \mathrm{cm^{-3}}$;
- site density $N_e=2.5\times10^{22}\ \mathrm{cm^{-3}}$ for electrons, and the same for holes;
- free energy of reduction $G=4.2$ eV per oxygen atom removed at 1 bar, without the configurational part;
- free energy of forming an electron-hole pair $E_p=3.0$ eV, also without the configurational part;
- acceptor concentration $A=10^{19}\ \mathrm{cm^{-3}}$.

(a) Derive the mass-action law for reduction and the equation that fixes $n(p)$ when holes are negligible.

(b) Find the exponent $s=d\ln n/d\ln p$ in the doping-controlled and reduction-controlled limits, and between them.

(c) Find the pressure at which reduction supplies as many vacancies as the doping. Compare it with the pressure at which the two limiting power laws intersect.

(d) Determine when holes invalidate the result.

(e) Evaluate the model and interpret the numbers.

## Solution

### (a) Mass action and charge balance

Removing an oxide ion as neutral gas leaves a vacancy and two electrons:

$$
\mathrm{O_O^{x}}\rightleftharpoons \mathrm{V_O^{\bullet\bullet}}+2e'+\tfrac12\mathrm{O_2}.
$$

Let $\mu$ be the Fermi level measured from the energy of the localized electron state. Forming one vacancy sends two electrons to the reservoir at $\mu$ and one oxygen atom to the gas. For an ideal gas, the atom contributes $\frac12kT\ln p$ relative to gas at 1 bar. The free energy of making a given site vacant is therefore

$$
g_V=G+2\mu+\tfrac12kT\ln p .
$$

Each oxygen site is either filled or vacant, and each electron site holds either no extra electron or one. Any internal degeneracy is included in $G$. If the defects do not interact, the ratios of the two populations are

$$
\frac{V}{N_O-V}=e^{-g_V/kT},\qquad
\frac{n}{N_e-n}=e^{\mu/kT}.
$$

Multiplying the first ratio by the square of the second cancels $\mu$:

$$
\frac{V}{N_O-V}\left(\frac{n}{N_e-n}\right)^2p^{1/2}=e^{-G/kT}. \tag{1}
$$

For dilute defects, $V\ll N_O$ and $n\ll N_e$, so the denominators become $N_O$ and $N_e$. This gives

$$
Vn^2p^{1/2}=K,\qquad K=N_ON_e^2e^{-G/kT}. \tag{2}
$$

Since $p$ is dimensionless, $K$ has the unit $\mathrm{cm^{-9}}$.

Assume that all acceptors are ionized and unassociated, and that oxygen interstitials, cation vacancies and oxygen vacancies in other charge states are negligible. Without holes, charge balance reads

$$
n+A=2V. \tag{3}
$$

Thus $V=A/2+n/2$. The first term is the vacancy content required by the acceptors in the absence of electronic carriers. The second is the additional content produced by reduction, since each additional vacancy releases two electrons.

Substituting $V=(n+A)/2$ into equation (2) and multiplying by $2p^{-1/2}$ gives

$$
n^2(n+A)=2Kp^{-1/2}. \tag{4}
$$

The derivative of the left side, $3n^2+2An$, is positive for $n>0$. The left side rises from zero without bound, so there is one positive solution at each pressure.

### (b) The exponent

When $n\ll A$, the bracket in equation (4) is approximately $A$. Then $An^2=2Kp^{-1/2}$, or

$$
n=\left(\frac{2K}{A}\right)^{1/2}p^{-1/4}. \tag{5}
$$

The doping holds $V$ near $A/2$, and mass action at constant $V$ gives $s=-1/4$.

When $n\gg A$, the bracket is approximately $n$. Then $n^3=2Kp^{-1/2}$, or

$$
n=(2K)^{1/3}p^{-1/6}. \tag{6}
$$

Here $V\approx n/2$ rises together with $n$. This increase opposes further reduction through equation (2), so the response weakens to $s=-1/6$.

For the range between these limits, take the logarithm of equation (4) and differentiate with respect to $\ln p$. Since $dn/d\ln p=ns$,

$$
2s+\frac{n}{n+A}s=-\frac12.
$$

With $x=n/A$, the coefficient of $s$ is $2+x/(1+x)=(2+3x)/(1+x)$. Hence

$$
s=-\frac{1+x}{2(2+3x)}. \tag{7}
$$

This gives $-1/4$ as $x\to0$ and $-1/6$ as $x\to\infty$. The derivative of $(1+x)/(2+3x)$ is $-1/(2+3x)^2$, so without holes the magnitude of $s$ falls steadily as reduction proceeds.

An exponent of $-1/4$ does not by itself establish control by doping. If singly charged vacancies were the main ionic defects in an undoped oxide, charge balance would be $n=V_1$, where $V_1$ is their concentration. Their mass-action law, $V_1np^{1/2}=\text{constant}$, would also give $n\propto p^{-1/4}$. The dependence $n\propto A^{-1/2}$ in equation (5) distinguishes the doping-controlled case from this undoped one.

### (c) The crossover pressure

The two contributions to $V$ are equal when $n/2=A/2$, so $n=A$. Equation (4) becomes

$$
2A^3=2Kp_{\rm eq}^{-1/2}.
$$

Solving for the pressure gives

$$
\boxed{p_{\rm eq}=\frac{K^2}{A^6}}. \tag{8}
$$

Below this pressure, reduction supplies more vacancies than doping. At $p_{\rm eq}$, equation (7) with $x=1$ gives $s=-2/10=-1/5$.

The sixth power has a direct origin. At the crossover both $V$ and $n$ equal $A$, so mass action requires $A^3p^{1/2}=K$. Squaring this relation gives $A^6$. Doubling the doping lowers the crossover pressure by $2^6=64$.

A different pressure follows if the limiting laws (5) and (6) are extended until they meet:

$$
\left(\frac{2K}{A}\right)^{1/2}p_x^{-1/4}=(2K)^{1/3}p_x^{-1/6}.
$$

Collecting the powers of pressure on the right gives $(2K)^{1/6}A^{-1/2}=p_x^{1/12}$. Raising both sides to the twelfth power yields

$$
p_x=\frac{4K^2}{A^6}=4p_{\rm eq}. \tag{9}
$$

This is the pressure at which an undoped crystal would have $n=A$, as equation (6) shows. In the doped crystal the electron concentration is lower. Putting $p_x$ into equation (4) gives $x^2(1+x)=1$, whose positive root is $x=0.755$. The factor of four thus comes from two definitions of the crossover.

Each limiting law omits a positive term from the bracket in equation (4), so each overestimates the $n$ given by that equation. At $p_{\rm eq}$, equation (5) gives $\sqrt2A$ and equation (6) gives $2^{1/3}A$. The excesses relative to the true value $A$ are about 41% and 26%.

The width of the transition follows from dividing equation (4) by $A^3$ and using equation (8):

$$
x^2(1+x)=2\left(\frac{p_{\rm eq}}{p}\right)^{1/2},
\qquad
\frac{p}{p_{\rm eq}}=\frac{4}{x^4(1+x)^2}.
$$

Between $x=0.1$ and $x=10$, the quantity $x^2(1+x)$ rises from $0.011$ to $1100$, a factor of $10^5$. The pressure falls by the square of that factor, or ten decades. Over this range the exponent changes from about $-0.239$ to $-0.172$. A straight-line fit to data within it can therefore give an intermediate exponent without any additional defect species.

### (d) The effect of holes

For dilute carriers, pair equilibrium gives

$$
nh=K_i,\qquad K_i=N_e^2e^{-E_p/kT},\qquad n_i=K_i^{1/2}.
$$

The complete charge balance is $n+A=2V+h$. From equation (2), $dV/d\ln p=-V(2s+\frac12)$; from pair equilibrium, $dh/d\ln p=-hs$. Differentiating the charge balance gives

$$
ns=-4Vs-V-hs,
\qquad
s=-\frac{V}{n+h+4V}. \tag{10}
$$

The exponent remains close to $-1/4$ when both $n$ and $h$ are much smaller than $4V$. Electrons may be the minority carrier in this range. The requirement is that holes contribute little to the charge balance, not that they be fewer than the electrons.

As pressure rises, equation (5) makes $n$ fall and $h=K_i/n$ rise. The extrapolated hole concentration reaches $A$ when $n=K_i/A$. Setting equation (5) equal to this value gives

$$
p_h^{1/4}=\frac{A}{K_i}\left(\frac{2K}{A}\right)^{1/2},
\qquad
p_h=\frac{4K^2A^2}{K_i^4}. \tag{11}
$$

At much higher pressure, holes compensate the acceptors. Then $h\approx A$, $n\approx K_i/A$, and the electron exponent tends to zero. This plateau relies on the absence of negative ionic defects. If oxidation creates doubly charged cation vacancies or oxygen interstitials, holes eventually balance these instead, and the electron exponent moves on to $-1/6$.

Dividing equation (11) by equation (9) gives the span between the two intersections:

$$
\frac{p_h}{p_x}=\frac{A^8}{K_i^4}=\left(\frac{A}{n_i}\right)^8. \tag{12}
$$

A doping-controlled range therefore requires $A\gg n_i$. The range where $s$ is close to $-1/4$ is much narrower than this span, because both transitions are broad. At $n=h=n_i$, charge balance gives $V=A/2$, and equation (10) gives $s=-A/[4(A+n_i)]$. For $A=10n_i$ this is $-0.227$, close to the steepest value reached, although the span is eight decades. For the example below, $s$ is steeper than $-0.24$ over about 15 of the 23 decades. If $A\ll n_i$, the acceptors have little effect. The oxide then passes from the reduction law $p^{-1/6}$ to $n\approx h\approx n_i$, with no range of exponent $-1/4$. This conclusion holds only without intrinsic ionic disorder. If Schottky or anti-Frenkel pairs are more numerous than $n_i$, they fix $V$ as the acceptors would, and an undoped oxide also shows an exponent near $-1/4$.

### (e) Numerical evaluation

The prefactor in equation (2) is $N_ON_e^2=3.125\times10^{67}\ \mathrm{cm^{-9}}$, and $G/kT=40.6$. With unrounded $kT$,

$$
K=7.17\times10^{49}\ \mathrm{cm^{-9}},
\qquad
\frac{K}{A^3}=\frac{7.17\times10^{49}}{10^{57}}=7.17\times10^{-8}.
$$

Squaring the second number gives the main result:

$$
p_{\rm eq}=5.14\times10^{-15}\ \mathrm{bar}
=5.14\times10^{-10}\ \mathrm{Pa}.
$$

The limiting lines meet at $p_x=4p_{\rm eq}=2.06\times10^{-14}$ bar.

For the holes, $K_i=1.57\times10^{32}\ \mathrm{cm^{-6}}$ and $n_i=1.25\times10^{16}\ \mathrm{cm^{-3}}$. Thus $A/n_i\approx798$, and equation (11) gives $p_h\approx3.4\times10^9$ bar. This value is formal, since an ideal gas is not a meaningful description at such a pressure. It shows that hole compensation lies far above 1 bar in this model.

The table was calculated without the dilute approximation. The two-state populations, including $h/(N_e-h)=e^{-(E_p+\mu)/kT}$ for holes, were inserted into the complete charge balance. The resulting equation was solved for $\mu$ by bracketed root finding. The exponent was obtained from a central difference of $\ln n$ with respect to $\ln p$.

| $p$ (bar) | $n$ ($\mathrm{cm^{-3}}$) | $V$ ($\mathrm{cm^{-3}}$) | $h$ ($\mathrm{cm^{-3}}$) | $s$ |
|---|---|---|---|---|
| $1$ | $3.79\times10^{15}$ | $4.98\times10^{18}$ | $4.14\times10^{16}$ | $-0.249$ |
| $10^{-5}$ | $6.71\times10^{16}$ | $5.03\times10^{18}$ | $2.34\times10^{15}$ | $-0.249$ |
| $10^{-10}$ | $1.13\times10^{18}$ | $5.57\times10^{18}$ | $1.39\times10^{14}$ | $-0.238$ |
| $5.14\times10^{-15}$ | $1.00\times10^{19}$ | $1.00\times10^{19}$ | $1.57\times10^{13}$ | $-0.200$ |
| $10^{-18}$ | $4.91\times10^{19}$ | $2.96\times10^{19}$ | $3.19\times10^{12}$ | $-0.176$ |
| $10^{-21}$ | $1.61\times10^{20}$ | $8.57\times10^{19}$ | $9.67\times10^{11}$ | $-0.169$ |

At 1 bar there are about eleven holes for each electron, yet the electron exponent is close to $-1/4$. The reason is visible in the charge balance: $h/A$ is only about 0.4%, so the acceptors still fix the vacancy concentration.

At $10^{-10}$ bar, $n/A\approx0.11$ and the exponent has already moved to $-0.238$. At $p_{\rm eq}$ the vacancy concentration is $A$, twice its doping-controlled value $A/2$. Even at $10^{-21}$ bar, where $n/A\approx16$, the exponent has not quite reached $-1/6$. The value $-1/6$ is a limit of the dilute equations only. With finite site numbers the exponent passes through $-1/6$ near $1.5\times10^{-23}$ bar and its magnitude keeps falling, to $0.164$ at $10^{-25}$ bar, where $n/N_e\approx0.03$.

The finite number of sites shifts the crossover slightly. At $n=V=A$, with holes neglected, equation (1) gives

$$
p^{1/2}=\frac{K}{A^3}
\left(1-\frac{A}{N_O}\right)
\left(1-\frac{A}{N_e}\right)^2 .
$$

Squaring and keeping first-order terms in the site fractions gives

$$
\frac{p}{p_{\rm eq}}\approx
1-\frac{2A}{N_O}-\frac{4A}{N_e}
=1-0.0004-0.0016=0.998.
$$

The numerical solution for $n=A$ is likewise 0.20% below equation (8), at $5.13\times10^{-15}$ bar. For doubled doping it gives $8.00\times10^{-17}$ bar. The ratio of these pressures is 64.1, close to the dilute value of 64.

These small corrections measure site exclusion within the chosen model. They do not measure errors from defect interactions or acceptor-vacancy association, which the model omits and which can be far larger. As a rough size, take extended Debye–Hückel screening by the mobile vacancies and electrons, with a closest-approach distance of 0.3 nm. It raises the crossover pressure by a factor of about 5 for a relative permittivity of 25 and about 2 for 50, and it lowers the doubling ratio from 64 to about 37 and 51. If association removes a substantial fraction of the free vacancies or changes the acceptor charge, equation (3) must be replaced by a balance that includes the associated defects.
